**Bandwidths of fcc and triangular copper lattices**

For one s-like orbital per copper site and equal nearest-neighbour hopping $t$, the band is $16t$ wide on the fcc copper lattice of Cu$_2$O and $9t$ wide on a flat delafossite layer. The program builds periodic clusters from atomic coordinates, diagonalizes them, and asserts both widths together with the tetrahedron and triangle identities behind the lower band edges. It also searches for the band edges over continuous wave vector and compares finite-difference hole masses with their formulas. With $t_1$ the hopping between copper neighbours that share an oxygen and $t_2$ the hopping between those that do not, it asserts the width $8(t_1+t_2)$ at four ratios $t_2/t_1$ from 0 to 1, and its failure at $t_2=3t_1$. For $t=0.25$ eV the output gives widths of 4.00 eV and 2.25 eV. Further lines show the effect of unequal hopping, distance, second neighbours, interlayer hopping and an explicit s-like oxygen level. These are model values, not predictions of measured valence-band widths.

## Check in Python

```python
"""
Result under test: for one s-like orbital per copper site and equal
nearest-neighbour hopping t, the band E(k) = t*A(k) has width 16 t on the
fcc copper lattice of Cu2O and 9 t on a triangular (delafossite) layer.
A(k) = sum of exp(i k.R) over nearest-neighbour vectors R.
In Cu2O six of the 12 neighbours share an oxygen (hopping t1) and six do
not (hopping t2); for 0 <= t2 <= t1 the width is 8 (t1 + t2).
Energies in eV, lengths in nm, masses in units of the electron mass.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize

rng = np.random.default_rng(7)

# ---------- input parameters (rough, round) ----------
t = 0.25                 # hopping, eV
a_cubic = 0.427          # Cu2O cubic cell edge, nm
d_layer = 0.286          # Cu-Cu distance in the delafossite layer, nm
h_layer = 0.565          # spacing of copper layers, nm
temperature = 300.0      # K
r_small = 0.05           # weak extra hopping divided by t
delta_ox = 3.0           # oxygen level below copper level, eV
d_fcc = a_cubic / np.sqrt(2)
hbar2_over_me = const.hbar**2 / const.m_e / const.e * 1e18   # eV nm^2
kT = const.k * temperature / const.e


def width(matrix):
    e = np.linalg.eigvalsh(matrix)
    return e[-1] - e[0]


# ---------- Cu2O cluster from atomic coordinates (unit: a/4) ----------
L = 4
cells = 4 * np.array(list(itertools.product(range(L), repeat=3)))
cu_basis = np.array([[1, 1, 1], [3, 3, 1], [3, 1, 3], [1, 3, 3]])
ox_basis = np.array([[0, 0, 0], [2, 2, 2]])
void_basis = 2 * np.array(list(itertools.product(range(2), repeat=3)))


def fill(basis):
    return (cells[:, None, :] + basis[None, :, :]).reshape(-1, 3)


def dist2(p, q):
    diff = p[:, None, :] - q[None, :, :]
    diff = (diff + 2 * L) % (4 * L) - 2 * L
    return (diff**2).sum(axis=2)


cu, ox, voids = fill(cu_basis), fill(ox_basis), fill(void_basis)
n_cu = len(cu)
cu_d2 = dist2(cu, cu)
nearest = cu_d2[cu_d2 > 0].min()
A_fcc = (cu_d2 == nearest).astype(float)
assert np.all(A_fcc.sum(axis=1) == 12)
assert abs(np.sqrt(nearest) * a_cubic / 4 - d_fcc) < 1e-12

B_ox = (dist2(ox, cu) == 3).astype(float)       # Cu-O bonds
assert np.all(B_ox.sum(axis=1) == 4) and np.all(B_ox.sum(axis=0) == 2)
shares_oxygen = (B_ox.T @ B_ox) > 0.5
A1 = A_fcc * shares_oxygen
A2 = A_fcc - A1
n_share, n_noshare = A1.sum(axis=1), A2.sum(axis=1)
assert np.all(n_share == 6) and np.all(n_noshare == 6)

# tetrahedron identities that prove the lower bounds
B_tet = (dist2(voids, cu) == 3).astype(float)
assert np.all(B_tet.sum(axis=1) == 4)
assert np.allclose(B_tet.T @ B_tet, 8 * np.eye(n_cu) + 2 * A_fcc)
assert np.allclose(B_ox.T @ B_ox, 2 * np.eye(n_cu) + A1)

e_fcc = np.linalg.eigvalsh(A_fcc)
assert abs(e_fcc[-1] - 12) < 1e-9 and abs(e_fcc[0] + 4) < 1e-9

# four bands at k = 0 of the simple cubic cell
P = np.kron(np.ones((L**3, 1)), np.eye(4)) / np.sqrt(L**3)
folded = np.linalg.eigvalsh(P.T @ A_fcc @ P)
assert np.allclose(folded, [-4, -4, -4, 12])

# two different hoppings
two_hop = {}
for ratio in (1.0, 0.5, 0.125, 0.0):
    two_hop[ratio] = width(A1 + ratio * A2)
    assert abs(two_hop[ratio] - 8 * (1 + ratio)) < 1e-9
assert abs(two_hop[0.125] - 9) < 1e-9
w_outside = width(A1 + 3 * A2)          # outside the stated condition
assert w_outside > 8 * (1 + 3) + 1

# ---------- triangular cluster ----------
N = 12
tri = np.array(list(itertools.product(range(N), repeat=2)))
dm = (tri[:, None, :] - tri[None, :, :] + N // 2) % N - N // 2
q = dm[..., 0]**2 + dm[..., 0] * dm[..., 1] + dm[..., 1]**2
A_tri = (q == 1).astype(float)
assert np.all(A_tri.sum(axis=1) == 6)
B_tri = np.zeros((2 * N * N, N * N))
for row, (m, n) in enumerate(tri):
    for i, j in ((0, 0), (1, 0), (0, 1)):
        B_tri[2 * row, ((m + i) % N) * N + (n + j) % N] = 1
    for i, j in ((1, 0), (0, 1), (1, 1)):
        B_tri[2 * row + 1, ((m + i) % N) * N + (n + j) % N] = 1
assert np.allclose(B_tri.T @ B_tri, 6 * np.eye(N * N) + 2 * A_tri)
e_tri = np.linalg.eigvalsh(A_tri)
assert abs(e_tri[-1] - 6) < 1e-9 and abs(e_tri[0] + 3) < 1e-9

# ---------- continuous k: neighbour vectors in nm ----------
grid = np.array([p for p in itertools.product(range(-2, 3), repeat=3)
                 if sum(p) % 2 == 0])
g2 = (grid**2).sum(axis=1)
fcc1 = grid[g2 == 2] * a_cubic / 2
fcc2 = grid[g2 == 4] * a_cubic / 2
v1 = d_layer * np.array([1, 0, 0])
v2 = d_layer * np.array([0.5, np.sqrt(3) / 2, 0])
flat = np.array([m * v1 + n * v2 for m in range(-3, 4) for n in range(-3, 4)])
f2 = (flat**2).sum(axis=1) / d_layer**2
tri1, tri2 = flat[np.abs(f2 - 1) < 1e-9], flat[np.abs(f2 - 3) < 1e-9]
up = np.array([(v1 + v2) / 3 - s for s in (0 * v1, v1, v2)])
up[:, 2] = h_layer
inter = np.vstack([up, -up])
assert [len(x) for x in (fcc1, fcc2, tri1, tri2, inter)] == [12, 6, 6, 6, 6]


def band(k, shells):
    return sum(w * np.cos(R @ k).sum() for w, R in shells)


def k_range(shells, length, starts=30):
    """Lowest and highest A(k) from many local searches."""
    ends = []
    for sign in (1, -1):
        vals = []
        for _ in range(starts):
            x0 = rng.uniform(-2 * np.pi, 2 * np.pi, 3)
            res = minimize(lambda x: sign * band(x / length, shells), x0)
            vals.append(res.fun)
        ends.append(sign * min(vals))
    return ends


lo, hi = k_range([(1, fcc1)], a_cubic)
assert abs(lo + 4) < 1e-6 and abs(hi - 12) < 1e-6
lo, hi = k_range([(1, tri1)], d_layer)
assert abs(lo + 3) < 1e-6 and abs(hi - 6) < 1e-6

# closed form of the dispersions and the places where the bottom lies
for _ in range(20):
    k = rng.uniform(-20, 20, 3)
    cx, cy, cz = np.cos(k * a_cubic / 2)
    assert abs(band(k, [(1, fcc1)]) - 4 * (cx*cy + cy*cz + cz*cx)) < 1e-9
    closed = 2 * (np.cos(k @ v1) + np.cos(k @ v2) + np.cos(k @ (v1 - v2)))
    assert abs(band(k, [(1, tri1)]) - closed) < 1e-9
for w in np.linspace(0, 1, 7):
    k = 2 * np.pi / a_cubic * np.array([1, w, 0])
    assert abs(band(k, [(1, fcc1)]) + 4) < 1e-9
k_corner = np.array([4 * np.pi / (3 * d_layer), 0, 0])
assert abs(band(k_corner, [(1, tri1)]) + 3) < 1e-9

# weak extra hoppings
lo, hi = k_range([(1, fcc1), (r_small, fcc2)], a_cubic)
w_fcc_second = hi - lo
assert abs(w_fcc_second - (16 + 4 * r_small)) < 1e-6
lo, hi = k_range([(1, tri1), (r_small, tri2)], d_layer)
w_tri_second = hi - lo
assert abs(w_tri_second - 9) < 1e-6
stack = [(1, tri1), (r_small, inter)]
lo, hi = k_range(stack, d_layer)
w_tri_inter = hi - lo
assert abs(w_tri_inter - (3 + r_small)**2) < 1e-6


# ---------- hole masses at k = 0 by finite differences ----------
def hole_mass(shells, direction):
    step = 0.02
    k = step * np.array(direction, float)
    curv = t * (band(k, shells) - 2 * band(0 * k, shells)
                + band(-k, shells)) / step**2
    return -hbar2_over_me / curv


m_fcc = hole_mass([(1, fcc1)], (1, 0, 0))
m_tri = hole_mass([(1, tri1)], (1, 0, 0))
m_across = hole_mass(stack, (0, 0, 1))
assert abs(m_fcc / (hbar2_over_me / (4 * t * d_fcc**2)) - 1) < 1e-4
assert abs(m_tri / (hbar2_over_me / (3 * t * d_layer**2)) - 1) < 1e-4
m_formula = hbar2_over_me / (6 * r_small * t * h_layer**2)
assert abs(m_across / m_formula - 1) < 1e-4

# ---------- explicit s-like oxygen level, no direct Cu-Cu hopping ----------
V = np.sqrt(t * delta_ox)               # so that V^2/delta_ox = t
H = np.block([[np.zeros((n_cu, n_cu)), V * B_ox.T],
              [V * B_ox, -delta_ox * np.eye(len(ox))]])
levels = np.linalg.eigvalsh(H)
upper = levels[levels > -delta_ox / 2]
assert len(upper) == n_cu
w_oxygen = upper[-1] - upper[0]
w_closed = -delta_ox / 2 + np.sqrt(delta_ox**2 / 4 + 8 * V**2)
assert abs(w_oxygen - w_closed) < 1e-9
# a deep oxygen level must bring back the constant-hopping width 8 t
deep = 3000.0
Vd = np.sqrt(t * deep)
Hd = np.block([[np.zeros((n_cu, n_cu)), Vd * B_ox.T],
               [Vd * B_ox, -deep * np.eye(len(ox))]])
ed = np.linalg.eigvalsh(Hd)
ed = ed[ed > -deep / 2]
assert abs((ed[-1] - ed[0]) / (8 * t) - 1) < 2e-3

# ---------- results ----------
W_fcc = t * (e_fcc[-1] - e_fcc[0])
W_tri = t * (e_tri[-1] - e_tri[0])
scale2, scale5 = (d_fcc / d_layer)**2, (d_fcc / d_layer)**5
print(f"hopping t = {t:.2f} eV")
print(f"Cu2O cubic cell edge = {a_cubic:.3f} nm")
print(f"Cu-Cu distance in Cu2O = {d_fcc:.3f} nm")
print(f"Cu-Cu distance in layer = {d_layer:.3f} nm")
print(f"layer spacing = {h_layer:.3f} nm")
print(f"neighbours sharing an oxygen = {n_share[0]:.0f}")
print(f"neighbours not sharing an oxygen = {n_noshare[0]:.0f}")
print(f"fcc A: lowest {e_fcc[0]:.4f}, highest {e_fcc[-1]:.4f}")
print(f"layer A: lowest {e_tri[0]:.4f}, highest {e_tri[-1]:.4f}")
print("four folded values of A at k=0:", np.round(folded, 4) + 0.0)
print(f"fcc band edges = {t*e_fcc[0]:.3f} and {t*e_fcc[-1]:.3f} eV")
print(f"layer band edges = {t*e_tri[0]:.3f} and {t*e_tri[-1]:.3f} eV")
print(f"fcc width = {W_fcc/t:.4f} t = {W_fcc:.3f} eV")
print(f"layer width = {W_tri/t:.4f} t = {W_tri:.3f} eV")
print(f"width ratio fcc/layer = {W_fcc/W_tri:.4f}")
print(f"hbar^2/m_e = {hbar2_over_me:.5f} eV nm^2")
print(f"hole mass, fcc = {m_fcc:.3f} m_e")
print(f"hole mass in the layer = {m_tri:.3f} m_e")
print("Neglected effects:")
for ratio, w in two_hop.items():
    print(f"t1=t, t2={ratio:.3f} t: width {w:.4f} t = {w*t:.3f} eV")
print(f"t1=t, t2=3 t: width {w_outside:.4f} t (8(t1+t2) fails)")
print(f"layer t factor, inverse square = {scale2:.3f}")
print(f"layer width, inverse square = {W_tri*scale2:.3f} eV")
print(f"layer t factor, inverse fifth power = {scale5:.3f}")
print(f"layer width, inverse fifth power = {W_tri*scale5:.3f} eV")
print(f"weak extra hopping = {r_small:.2f} t = {r_small*t:.4f} eV")
print(f"fcc with second neighbours = {w_fcc_second:.4f} t"
      f" = {w_fcc_second*t:.3f} eV")
print(f"layer with second neighbours = {w_tri_second:.4f} t")
print(f"layers with interlayer hopping = {w_tri_inter:.4f} t"
      f" = {w_tri_inter*t:.3f} eV")
print(f"hole mass across the layers = {m_across:.2f} m_e")
print(f"oxygen level depth = {delta_ox:.1f} eV, Cu-O hopping = {V:.3f} eV")
print(f"width with explicit oxygen, t2=0: {w_oxygen:.3f} eV")
print(f"same with constant t1=t, t2=0: {two_hop[0.0]*t:.3f} eV")
print(f"thermal energy at {temperature:.0f} K = {kT:.4f} eV")
print(f"thermal energy / layer width = {kT/W_tri:.4f}")
print("every check passed")
```

Output:

```
hopping t = 0.25 eV
Cu2O cubic cell edge = 0.427 nm
Cu-Cu distance in Cu2O = 0.302 nm
Cu-Cu distance in layer = 0.286 nm
layer spacing = 0.565 nm
neighbours sharing an oxygen = 6
neighbours not sharing an oxygen = 6
fcc A: lowest -4.0000, highest 12.0000
layer A: lowest -3.0000, highest 6.0000
four folded values of A at k=0: [-4. -4. -4. 12.]
fcc band edges = -1.000 and 3.000 eV
layer band edges = -0.750 and 1.500 eV
fcc width = 16.0000 t = 4.000 eV
layer width = 9.0000 t = 2.250 eV
width ratio fcc/layer = 1.7778
hbar^2/m_e = 0.07620 eV nm^2
hole mass, fcc = 0.836 m_e
hole mass in the layer = 1.242 m_e
Neglected effects:
t1=t, t2=1.000 t: width 16.0000 t = 4.000 eV
t1=t, t2=0.500 t: width 12.0000 t = 3.000 eV
t1=t, t2=0.125 t: width 9.0000 t = 2.250 eV
t1=t, t2=0.000 t: width 8.0000 t = 2.000 eV
t1=t, t2=3 t: width 36.0000 t (8(t1+t2) fails)
layer t factor, inverse square = 1.115
layer width, inverse square = 2.508 eV
layer t factor, inverse fifth power = 1.311
layer width, inverse fifth power = 2.951 eV
weak extra hopping = 0.05 t = 0.0125 eV
fcc with second neighbours = 16.2000 t = 4.050 eV
layer with second neighbours = 9.0000 t
layers with interlayer hopping = 9.3025 t = 2.326 eV
hole mass across the layers = 3.18 m_e
oxygen level depth = 3.0 eV, Cu-O hopping = 0.866 eV
width with explicit oxygen, t2=0: 1.372 eV
same with constant t1=t, t2=0: 2.000 eV
thermal energy at 300 K = 0.0259 eV
thermal energy / layer width = 0.0115
every check passed
```
